# Choosing the Energy Mesh and Window for an Alternate-Point Kramers–Kronig Transform: verification in Python

```python
"""Alternate-point (Maclaurin) Kramers-Kronig quadrature tested on a Lorentz solid.

Result under test: on a grid E_j = j*h containing zero,
    n_i = 1 + (2/pi)*(2h)*sum over j-i odd of E_j*k_j/(E_j^2 - E_i^2)
has a grid error bounded by (8W/(pi*g))*exp(-pi*g/(2h)) for an endless table;
a finite table adds missing integrals and parity-dependent end-point errors.
Symbols: E photon energy (eV), n + i*k complex index, h grid step (eV),
g Lorentz damping (eV), W integrated weight of the branch cut of the index (eV).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

CENTRE, PLASMA, DAMPING = 15.0, 20.0, 14.0   # eV, rough organic resist
NARROW = 1.0                                 # eV, narrow-line comparison
TARGET, LOW, HIGH, STEP = 92.0, 8.0, 200.0, 1.0
LONG = 40000.0                               # eV, nearly endless table
PREF = 2 / np.pi


def lorentz_index(energy, damping=DAMPING, density_factor=1.0):
    eps = 1 + density_factor * PLASMA**2 / (
        CENTRE**2 - energy**2 - 1j * damping * energy)
    return np.sqrt(eps)


def extinction(energy):
    return lorentz_index(energy).imag


def kernel(x, energy):
    return x * extinction(x) / (x**2 - energy**2)


def maclaurin(grid, k, i, half_ends=False):
    """Index at grid[i] from alternate points only."""
    h = grid[1] - grid[0]
    used = np.arange((i + 1) % 2, len(grid), 2)
    weight = np.full(len(used), 2 * h)
    if half_ends:
        weight[(used == 0) | (used == len(grid) - 1)] = h
    x = grid[used]
    return 1 + PREF * np.sum(weight * x * k[used] / (x**2 - grid[i]**2))


# Branch-cut representation of the index, made smooth by an angle variable.
nodes, node_weights = np.polynomial.legendre.leggauss(400)
angle = (nodes + 1) * np.pi / 4
angle_weight = node_weights * np.pi / 4


def cut(damping):
    x = np.sqrt(CENTRE**2 - damping**2 / 4 + PLASMA**2 * np.sin(angle)**2)
    return x, angle_weight * PLASMA**2 * np.cos(angle)**2 / x


def predicted_grid_error(energy, h, damping):
    x, w = cut(damping)
    total = 0
    for sign in (1, -1):
        s = damping / 2 - 1j * energy - sign * 1j * x
        total = total + sign * (-2 / (1 + np.exp(np.pi * s / h))) / s
    return (PREF * np.sum(w * total / 2j)).real


def error_prefactor(damping):
    return 8 * np.sum(cut(damping)[1]) / (np.pi * damping)


# The dispersion relation itself, by adaptive principal-value quadrature.
for energy in (20.0, TARGET):
    inner = quad(lambda x: x * extinction(x) / (x + energy), 0, 400,
                 weight='cauchy', wvar=energy, limit=300)[0]
    outer = quad(kernel, 400, np.inf, args=(energy,))[0]
    assert abs(1 + PREF * (inner + outer) - lorentz_index(energy).real) < 1e-7

# The cut representation against the square root of the permittivity.
for damping in (DAMPING, NARROW):
    x, w = cut(damping)
    for energy in (0.0, 7.0, 20.0, TARGET):
        value = 1 + PREF * np.sum(w * x / (x**2 - (energy + 0.5j * damping)**2))
        assert abs(value - lorentz_index(energy, damping)) < 1e-10

# Grid errors from explicit sums; the lost tail beyond LONG is about 1e-11.
grid_results = []
for damping in (DAMPING, NARROW):
    for h in (8.0, 4.0, 2.0, 1.0):
        grid = h * np.arange(int(round(LONG / h)) + 1)
        exact = lorentz_index(grid, damping)
        errors = []
        for i in range(int(96 / h) + 1):
            measured = maclaurin(grid, exact.imag, i) - exact[i].real
            assert abs(measured - predicted_grid_error(grid[i], h, damping)) < 2e-11
            errors.append(abs(measured))
        bound = error_prefactor(damping) * np.exp(-np.pi * damping / (2 * h))
        assert max(errors) <= bound + 2e-11
        grid_results.append((damping, h, max(errors), bound))

# Dropping only the pole point from an ordinary sum leaves a first-order error.
grid = np.arange(int(LONG) + 1) * 1.0
pole = 20
keep = np.arange(len(grid)) != pole
dropped_error = (1 + PREF * np.sum(kernel(grid[keep], grid[pole]))
                 - lorentz_index(grid[pole]).real)
slope = (extinction(20.001) - extinction(19.999)) / 0.002
dropped_formula = -(slope + extinction(20.0) / 40.0) / np.pi
assert abs(dropped_error - dropped_formula) < 1e-8
alternate_error = maclaurin(grid, extinction(grid), pole) - lorentz_index(20.0).real


# Finite table: missing integrals plus parity-dependent end-point terms.
def missing_parts(energy):
    low = -PREF * quad(kernel, 0, LOW, args=(energy,), epsabs=1e-12)[0]
    high = -PREF * quad(kernel, HIGH, np.inf, args=(energy,), epsabs=1e-12)[0]
    return low, high


def end_terms(energy, h):
    total = 0
    for end, outward in ((LOW, -1), (HIGH, 1)):
        derivative = (kernel(end + 1e-3, energy) - kernel(end - 1e-3, energy)) / 2e-3
        if int(round(abs(end - energy) / h)) % 2 == 1:
            total += h * kernel(end, energy) + outward * h**2 * derivative / 3
        else:
            total -= outward * h**2 * derivative / 6
    return PREF * total


for h in (1.0, 0.5):
    grid = LOW + h * np.arange(int(round((HIGH - LOW) / h)) + 1)
    for energy in (40.0, 40.0 + h, TARGET, TARGET + h):
        i = int(round((energy - LOW) / h))
        measured = maclaurin(grid, extinction(grid), i) - lorentz_index(energy).real
        predicted = sum(missing_parts(energy)) + end_terms(energy, h)
        # The neglected end-point terms are of fourth order in the step.
        assert abs(measured - predicted) < 2e-6 * h**4 + 1e-9


# Closed-form gap filling: k linear below LOW, inverse cube above HIGH.
def low_fill(energy, k_low):
    return PREF * k_low / LOW * (
        LOW - energy / 2 * np.log((energy + LOW) / (energy - LOW)))


def high_fill(energy, k_high):
    return PREF * k_high * HIGH**3 * (
        np.log((HIGH + energy) / (HIGH - energy)) / (2 * energy**3)
        - 1 / (energy**2 * HIGH))


low_check = PREF * quad(lambda x: x**2 / LOW / (x**2 - TARGET**2), 0, LOW)[0]
high_check = PREF * quad(lambda x: HIGH**3 / x**2 / (x**2 - TARGET**2),
                         HIGH, np.inf)[0]
assert abs(low_fill(TARGET, 1.0) / low_check - 1) < 1e-7
assert abs(high_fill(TARGET, 1.0) / high_check - 1) < 1e-7

table = LOW + STEP * np.arange(int((HIGH - LOW) / STEP) + 1)
table_k = extinction(table)
rows = []
for energy in (91.0, 92.0, 93.0):
    i = int(round((energy - LOW) / STEP))
    exact_n = lorentz_index(energy).real
    plain = maclaurin(table, table_k, i)
    halved = maclaurin(table, table_k, i, half_ends=True)
    filled = halved + low_fill(energy, table_k[0]) + high_fill(energy, table_k[-1])
    assert abs(filled - exact_n) < 0.3 * abs(halved - exact_n)
    rows.append((energy, exact_n, plain, halved, filled))
plain_jump = abs(rows[0][2] - rows[0][1] - rows[1][2] + rows[1][1])
half_jump = abs(rows[0][3] - rows[0][1] - rows[1][3] + rows[1][1])
assert half_jump < 0.3 * plain_jump

# Sum rule used to assign strength to the core shells.
strength = (quad(lambda x: x * extinction(x), 0, 100, limit=200)[0]
            + quad(lambda x: x * extinction(x), 100, np.inf, limit=200)[0])
assert abs(strength / (np.pi * PLASMA**2 / 4) - 1) < 1e-6

# Film composition and the sizes of neglected effects (rough inputs).
MASS_DENSITY, MOLAR_MASS = 1.2, 100.12       # g/cm3, g/mol for C5H8O2
units_m3 = MASS_DENSITY * 1e6 / MOLAR_MASS * const.N_A


def plasma_energy(electrons_per_unit):
    omega = np.sqrt(units_m3 * electrons_per_unit * const.e**2
                    / (const.epsilon_0 * const.m_e))
    return const.hbar * omega / const.e


def core_shift(edge, electrons_per_unit):
    amplitude = np.pi / 2 * plasma_energy(electrons_per_unit)**2 * edge**2
    return PREF * quad(lambda x: amplitude / x**3 / (x**2 - TARGET**2),
                       edge, np.inf, epsabs=1e-13)[0]


carbon_shift = core_shift(284.0, 10)
oxygen_shift = core_shift(543.0, 4)
reference = lorentz_index(TARGET)
split_eps = (1 + 0.9 * PLASMA**2 / (CENTRE**2 - TARGET**2 - 1j * DAMPING * TARGET)
             + 0.1 * PLASMA**2 / (60.0**2 - TARGET**2 - 1j * 40.0 * TARGET))
split_index = np.sqrt(split_eps)
density_shift = lorentz_index(TARGET, density_factor=1.05).real - reference.real
thermal_shift = (lorentz_index(TARGET, density_factor=1 - 2e-4 * 10).real
                 - reference.real)

wavelength = const.h * const.c / (const.e * TARGET) * 1e9
absorption = 4 * np.pi * reference.imag / wavelength * 1e3
low_gap, high_gap = missing_parts(TARGET)

print(f"Oscillator centre, plasma energy, damping: {CENTRE}, {PLASMA}, {DAMPING} eV")
print(f"Table from {LOW} to {HIGH} eV, step {STEP} eV, {len(table)} points")
print(f"Target energy {TARGET} eV, wavelength {wavelength:.3f} nm")
print(f"Valence plasma energy from film density: {plasma_energy(40):.2f} eV")
print(f"Film density {MASS_DENSITY} g/cm3, molar mass {MOLAR_MASS} g/mol")
print(f"Analytic n at target: {reference.real:.6f}, 1-n: {1-reference.real:.6f}")
print(f"Analytic k at target: {reference.imag:.6f}")
print(f"Absorption coefficient at target: {absorption:.3f} 1/um")
print(f"k at table ends: {table_k[0]:.5f} (low), {table_k[-1]:.4e} (high)")
print("Largest grid error in n, 0-96 eV, nearly endless table:")
for damping, h, error, bound in grid_results:
    print(f"  damping {damping:4.1f} eV, step {h:.0f} eV: "
          f"error {error:.3e}, bound {bound:.3e}")
for damping in (DAMPING, NARROW):
    prefactor = error_prefactor(damping)
    allowed = np.pi * damping / (2 * np.log(prefactor / 1e-6))
    print(f"Damping {damping} eV: cut weight W {np.sum(cut(damping)[1]):.4f} eV, "
          f"prefactor {prefactor:.4f}")
    print(f"  step for error bound 1e-6: {allowed:.4f} eV")
print(f"Pole point dropped, 20 eV, step 1 eV: error {dropped_error:.6e}")
print(f"  first-order formula: {dropped_formula:.6e}")
print(f"  alternate-point error there: {alternate_error:.2e}")
print("Finite table, n analytic / plain / half ends / gaps filled:")
for energy, exact_n, plain, halved, filled in rows:
    print(f"  {energy:.0f} eV: {exact_n:.6f} {plain:.6f} {halved:.6f} {filled:.6f}")
    print(f"    errors: {plain-exact_n:.3e} {halved-exact_n:.3e} {filled-exact_n:.3e}")
print(f"Error jump 91 to 92 eV: plain {plain_jump:.3e}, half ends {half_jump:.3e}")
print(f"Target error from missing low range: {low_gap:.3e}")
print(f"Target error from missing high range: {high_gap:.3e}")
print(f"Target end-point terms, plain rule: {end_terms(TARGET, STEP):.3e}")
print(f"Low fill {low_fill(TARGET, table_k[0]):.3e}, "
      f"high fill {high_fill(TARGET, table_k[-1]):.3e}")
print("Neglected effects at target, change in n:")
print(f"  tenth of strength at 60 eV, width 40 eV: "
      f"{split_index.real-reference.real:.3e}")
print(f"    k with that band: {split_index.imag:.6f}")
print(f"  carbon K shell, edge 284 eV: {carbon_shift:.3e}")
print(f"  oxygen K shell, edge 543 eV: {oxygen_shift:.3e}")
print(f"  density higher by 5 percent: {density_shift:.3e}")
print(f"  warming by 10 K at expansion 2e-4 1/K: {thermal_shift:.3e}")
print("success")
```

Output:

```
Oscillator centre, plasma energy, damping: 15.0, 20.0, 14.0 eV
Table from 8.0 to 200.0 eV, step 1.0 eV, 193 points
Target energy 92.0 eV, wavelength 13.477 nm
Valence plasma energy from film density: 19.95 eV
Film density 1.2 g/cm3, molar mass 100.12 g/mol
Analytic n at target: 0.976024, 1-n: 0.023976
Analytic k at target: 0.003795
Absorption coefficient at target: 3.539 1/um
k at table ends: 0.34830 (low), 3.5400e-04 (high)
Largest grid error in n, 0-96 eV, nearly endless table:
  damping 14.0 eV, step 8 eV: error 4.001e-02, bound 2.297e-01
  damping 14.0 eV, step 4 eV: error 2.677e-03, bound 1.470e-02
  damping 14.0 eV, step 2 eV: error 5.011e-06, bound 6.022e-05
  damping 14.0 eV, step 1 eV: error 1.127e-10, bound 1.010e-09
  damping  1.0 eV, step 8 eV: error 1.809e+00, bound 3.763e+01
  damping  1.0 eV, step 4 eV: error 9.631e-01, bound 3.092e+01
  damping  1.0 eV, step 2 eV: error 1.059e+00, bound 2.088e+01
  damping  1.0 eV, step 1 eV: error 4.833e-01, bound 9.519e+00
Damping 14.0 eV: cut weight W 19.7349 eV, prefactor 3.5896
  step for error bound 1e-6: 1.4570 eV
Damping 1.0 eV: cut weight W 17.9816 eV, prefactor 45.7897
  step for error bound 1e-6: 0.0890 eV
Pole point dropped, 20 eV, step 1 eV: error 1.279818e-02
  first-order formula: 1.279818e-02
  alternate-point error there: 4.91e-11
Finite table, n analytic / plain / half ends / gaps filled:
  91 eV: 0.975487 0.975728 0.975942 0.975455
    errors: 2.411e-04 4.556e-04 -3.222e-05
  92 eV: 0.976024 0.976435 0.976435 0.975960
    errors: 4.108e-04 4.108e-04 -6.422e-05
  93 eV: 0.976544 0.976771 0.976976 0.976513
    errors: 2.267e-04 4.318e-04 -3.084e-05
Error jump 91 to 92 eV: plain 1.697e-04, half ends 4.475e-05
Target error from missing low range: 5.077e-04
Target error from missing high range: -8.601e-05
Target end-point terms, plain rule: -1.092e-05
Low fill -5.614e-04, high fill 8.639e-05
Neglected effects at target, change in n:
  tenth of strength at 60 eV, width 40 eV: -2.437e-04
    k with that band: 0.005444
  carbon K shell, edge 284 eV: 3.319e-04
  oxygen K shell, edge 543 eV: 3.441e-05
  density higher by 5 percent: -1.214e-03
  warming by 10 K at expansion 2e-4 1/K: 4.852e-05
success
```
